# LiF in an Axial Field: Bond Length, Curve Crossing and Barrier Loss: verification in Python

```python
"""
LiF in an axial static field F: ionic and covalent states with coupling.
H = B exp(-R/rho) * 1 + [[g, W], [W, 0]],  g = Delta - 1/R - F R,
W = w exp(-R/lam).  Energy zero: neutral atoms.  F > 0 stretches the bond.
Results under test:
  bond shift      F/k - f''(Re) F^2/(2 k^3),  f = 1/R^2 - (B/rho) exp(-R/rho)
  crossing        Rx = 2/(Delta + sqrt(Delta^2 - 4F)), merging at Delta^2/4
  critical field  Fc = f(R*), f'(R*) = 0, R* from the Lambert function
Re and k: restricted Hartree-Fock; Delta: CCSD energies of atoms and ions.
Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import block_diag
from scipy.optimize import brentq
from scipy.special import lambertw
from pyscf import gto, scf, cc

BASIS = "def2-tzvpd"


# ---------- electronic-structure input ----------
def atom_energies(symbol, charge, spin):
    """UHF energy, CCSD energy and total density matrix of an atom or ion."""
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, spin=spin,
                basis=BASIS, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    solver = cc.UCCSD(mf)
    solver.kernel()
    assert solver.converged
    dm = np.asarray(mf.make_rdm1())
    return mf.e_tot, solver.e_tot, dm[0] + dm[1]


hf_li, cc_li, _ = atom_energies("Li", 0, 1)
hf_lip, cc_lip, dm_lip = atom_energies("Li", 1, 0)
hf_f, cc_f, _ = atom_energies("F", 0, 1)
hf_fm, cc_fm, dm_fm = atom_energies("F", -1, 0)
ionization = cc_lip - cc_li
affinity = cc_f - cc_fm
Delta = ionization - affinity
ion_guess = block_diag(dm_fm, dm_lip)


def hf_molecule(R, fields):
    """RHF energies and dipoles with F at the origin and Li at z = R."""
    mol = gto.M(atom=[["F", (0, 0, 0)], ["Li", (0, 0, R)]], unit="Bohr",
                basis=BASIS, verbose=0)
    z = mol.intor("int1e_r")[2]
    h0 = scf.hf.get_hcore(mol)
    out = []
    for field in fields:
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-11
        hcore = h0 + field * z
        mf.get_hcore = lambda *args, h=hcore: h
        mf.kernel(dm0=ion_guess)
        assert mf.converged
        dipole = 3 * R - np.einsum("ij,ji", mf.make_rdm1(), z)
        out.append((mf.e_tot - 3 * R * field, dipole))
    return np.array(out)


hf_field = 0.002
centre = 2.95
R_points = centre + 0.1 * np.arange(-2, 3)
hf_data = np.array([hf_molecule(R, (0.0, hf_field, -hf_field))
                    for R in R_points])


def hf_minimum(energies):
    """Bond length, force constant and energy from a quartic interpolation."""
    shift = energies[2]
    p = np.poly1d(np.polyfit(R_points - centre, energies - shift, 4))
    x = brentq(p.deriv(), -0.2, 0.2)
    return centre + x, p.deriv(2)(x), p(x) + shift


Re, k, hf_energy = hf_minimum(hf_data[:, 0, 0])
hf_slope = (hf_minimum(hf_data[:, 1, 0])[0]
            - hf_minimum(hf_data[:, 2, 0])[0]) / (2 * hf_field)
mu_fit = np.poly1d(np.polyfit(R_points - centre, hf_data[:, 0, 1], 4))
hf_mu, hf_dmu = mu_fit(Re - centre), mu_fit.deriv()(Re - centre)
assert abs(hf_slope / (hf_dmu / k) - 1) < 0.02

# ---------- ionic curve calibrated to Re and k ----------
rho = 1 / (k * Re**2 + 2 / Re)
B = rho * np.exp(Re / rho) / Re**2
w0, lam = 0.1, 4.0


def ionic_pair(R):
    return -1 / R + B * np.exp(-R / rho)


def restoring_force(R):
    return 1 / R**2 - B / rho * np.exp(-R / rho)


def force_second_derivative(R):
    return 6 / R**4 - B / rho**3 * np.exp(-R / rho)


step = 1e-3
k_numeric = (ionic_pair(Re + step) - 2 * ionic_pair(Re)
             + ionic_pair(Re - step)) / step**2
assert abs(restoring_force(Re)) < 1e-10 and abs(k_numeric / k - 1) < 1e-4
hf_pair = hf_energy - hf_lip - hf_fm
assert abs(ionic_pair(Re) / hf_pair - 1) < 0.10
hf_far = hf_molecule(8.0, (0.0,))[0, 0] - hf_lip - hf_fm
assert abs(hf_far / (-1 / 8.0) - 1) < 0.03   # closed shell goes to ions


# ---------- two-state model by diagonalization ----------
def hamiltonian(R, F, w):
    R = np.asarray(R, dtype=float)
    H = np.zeros(R.shape + (2, 2))
    core = B * np.exp(-R / rho)
    H[..., 0, 0] = core + Delta - 1 / R - F * R
    H[..., 1, 1] = core
    H[..., 0, 1] = H[..., 1, 0] = w * np.exp(-R / lam)
    return H


def lower_curve(R, F, w):
    return np.linalg.eigvalsh(hamiltonian(R, F, w))[..., 0]


def ionic_weight(R, F, w):
    return np.linalg.eigh(hamiltonian(R, F, w))[1][0, 0] ** 2


def lower_slope(R, F, w):
    c = np.linalg.eigh(hamiltonian(R, F, w))[1][:, 0]
    core = -B / rho * np.exp(-R / rho)
    off = -w / lam * np.exp(-R / lam)
    dH = np.array([[core + 1 / R**2 - F, off], [off, core]])
    return c @ dH @ c


def bond_length(F, w):
    return brentq(lower_slope, 2.5, 3.5, args=(F, w), xtol=1e-13)


# ---------- bond shift ----------
F1 = 0.0005
shift_first = F1 / k
shift_second = shift_first - force_second_derivative(Re) * F1**2 / (2 * k**3)
shift_ionic = bond_length(F1, 0.0) - bond_length(0.0, 0.0)
assert abs(shift_ionic - shift_second) < 1e-6
Re_coupled = bond_length(0.0, w0)
shift_coupled = bond_length(F1, w0) - Re_coupled
shift_coupled_minus = bond_length(-F1, w0) - Re_coupled
slope_coupled = (shift_coupled - shift_coupled_minus) / (2 * F1)
d = 1e-4
dmu = ((Re_coupled + d) * ionic_weight(Re_coupled + d, 0, w0)
       - (Re_coupled - d) * ionic_weight(Re_coupled - d, 0, w0)) / (2 * d)
k_coupled = (lower_slope(Re_coupled + d, 0, w0)
             - lower_slope(Re_coupled - d, 0, w0)) / (2 * d)
assert abs(slope_coupled / (dmu / k_coupled) - 1) < 1e-3


# ---------- crossing radius ----------
def crossing(F):
    return 2 / (Delta + np.sqrt(Delta**2 - 4 * F))


def equal_weight_radius(F, low, high):
    return brentq(lambda R: ionic_weight(R, F, w0) - 0.5, low, high)


F_merge = Delta**2 / 4
assert F1 < F_merge
saddle = 1 / np.sqrt(F1)
Rx0, Rx_plus, Rx_minus = crossing(0.0), crossing(F1), crossing(-F1)
Rx_outer = (Delta + np.sqrt(Delta**2 - 4 * F1)) / (2 * F1)
assert abs(equal_weight_radius(0.0, 5, 40) - Rx0) < 1e-6
assert abs(equal_weight_radius(F1, 5, saddle) - Rx_plus) < 1e-6
assert abs(equal_weight_radius(-F1, 5, 40) - Rx_minus) < 1e-6
assert abs(equal_weight_radius(F1, saddle, 400) - Rx_outer) < 1e-5
tiny = 1e-6
numeric_slope = (equal_weight_radius(tiny, 5, 40)
                 - equal_weight_radius(-tiny, 5, 40)) / (2 * tiny)
assert abs(numeric_slope * Delta**3 - 1) < 1e-3


def gap(R, F):
    e = np.linalg.eigvalsh(hamiltonian(R, F, w0))
    return e[1] - e[0]


# ---------- barrier and critical field ----------
near_grid = np.linspace(2, 8, 6001)
wide_grid = np.linspace(2, 200, 99001)


def minima(U):
    return np.flatnonzero((U[1:-1] < U[:-2]) & (U[1:-1] < U[2:])) + 1


def barrier(F, w, grid):
    """Barrier height and energy of its top, by direct search."""
    U = lower_curve(grid, F, w)
    i = minima(U)[0]
    if grid is near_grid:           # top is the first local maximum
        top = U[minima(-U)[minima(-U) > i][0]]
    else:
        top = U[i:].max()
    return top - U[i], top


def field_without_minimum(w):
    low, high = 0.02, 0.15
    assert len(minima(lower_curve(near_grid, low, w))) > 0
    assert len(minima(lower_curve(near_grid, high, w))) == 0
    for _ in range(32):
        mid = (low + high) / 2
        if len(minima(lower_curve(near_grid, mid, w))):
            low = mid
        else:
            high = mid
    return (low + high) / 2


top_below = barrier(0.8 * F_merge, 0.0, wide_grid)[1]
top_above = barrier(1.2 * F_merge, 0.0, wide_grid)[1]
assert abs(top_below) < 1e-6
assert abs(top_above - (Delta - 2 * np.sqrt(1.2 * F_merge))) < 1e-6

argument = -(2 * rho**2 / B) ** (1 / 3) / (3 * rho)
R_star = -3 * rho * lambertw(argument, -1).real
Fc = restoring_force(R_star)
assert abs(field_without_minimum(0.0) - Fc) < 1e-6
curvature = -force_second_derivative(R_star)
delta_F = 0.002 * Fc
fold_formula = 4 / 3 * np.sqrt(2 / curvature) * delta_F**1.5
fold_numeric = barrier(Fc - delta_F, 0.0, near_grid)[0]
assert abs(fold_numeric / fold_formula - 1) < 0.02

Fc_coupled = field_without_minimum(w0)
abs_g = 1 / R_star + Fc * R_star - Delta
S = (w0 * np.exp(-R_star / lam)) ** 2 / abs_g
Fc_change = -S * (-2 / lam - (Fc - 1 / R_star**2) / abs_g)
# neglected terms are of relative order (W/g)^2 and Fc_change*R/|g|
assert abs((Fc_coupled - Fc) / Fc_change - 1) < 0.10


# ---------- electron loss from the fluoride end ----------
def tunnel_exponent(R, F):
    """Twice the WKB integral for the outer electron, and barrier width."""
    def excess(s):
        return affinity + 1 / R - 1 / (R + s) - F * s
    end = brentq(excess, 0, 100)
    value = quad(lambda s: np.sqrt(2 * max(excess(s), 0)), 0, end)[0]
    return 2 * value, end


free_exponent = 2 * (2 * affinity) ** 1.5 / (3 * Fc)
assert abs(tunnel_exponent(1e9, Fc)[0] / free_exponent - 1) < 1e-5
pair_exponent, pair_width = tunnel_exponent(R_star, Fc)

# ---------- output ----------
field_SI = physical_constants["atomic unit of electric field"][0]
bohr_pm = physical_constants["Bohr radius"][0] * 1e12


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Ionization energy of Li, CCSD", ionization, "hartree")
show("Electron affinity of F, CCSD", affinity, "hartree")
show("Delta", Delta, "hartree")
show("RHF bond length Re", Re, "bohr")
show("RHF force constant k", k, "hartree/bohr^2")
show("RHF dipole at Re", hf_mu, "e bohr", 4)
show("RHF dipole derivative at Re", hf_dmu, "e", 4)
show("RHF finite-field dRe/dF", hf_slope, "a.u.", 4)
show("Ionic model 1/k", 1 / k, "a.u.", 4)
show("rho", rho, "bohr")
show("B", B, "hartree")
show("Model energy at Re relative to ions", ionic_pair(Re), "hartree", 4)
show("RHF energy at Re relative to ions", hf_pair, "hartree", 4)
show("RHF energy at 8 bohr relative to ions", hf_far, "hartree", 4)
show("Coupling prefactor w", w0, "hartree")
show("Coupling range lambda", lam, "bohr")
show("Example field F1", F1, "a.u.")
show("F1 in SI", F1 * field_SI, "V/m", 3)
show("Bond shift, first order", shift_first, "bohr", 4)
show("Bond shift, second order", shift_second, "bohr", 4)
show("Bond shift, ionic curve, numerical", shift_ionic, "bohr", 4)
show("Coupled bond length, zero field", Re_coupled, "bohr")
show("Coupled ionic weight there", ionic_weight(Re_coupled, 0, w0), "", 4)
show("Coupled bond shift at +F1", shift_coupled, "bohr", 4)
show("Coupled bond shift at +F1", shift_coupled * bohr_pm, "pm", 3)
show("Coupled bond shift at -F1", shift_coupled_minus, "bohr", 4)
show("Crossing radius, zero field", Rx0, "bohr")
show("Crossing radius at +F1", Rx_plus, "bohr")
show("Crossing radius at -F1", Rx_minus, "bohr")
show("Crossing shift at +F1", Rx_plus - Rx0, "bohr", 4)
show("Crossing shift at +F1", (Rx_plus - Rx0) * bohr_pm, "pm", 3)
show("Crossing shift at -F1", Rx_minus - Rx0, "bohr", 4)
show("First-order crossing shift F1/Delta^3", F1 / Delta**3, "bohr", 4)
show("Outer crossing at +F1", Rx_outer, "bohr")
show("Gap at crossing, zero field", gap(Rx0, 0.0), "hartree", 4)
show("Gap at crossing, +F1", gap(Rx_plus, F1), "hartree", 4)
show("Gap at crossing, -F1", gap(Rx_minus, -F1), "hartree", 4)
show("Merging field Delta^2/4", F_merge, "a.u.", 4)
show("Merging radius 2/Delta", 2 / Delta, "bohr", 4)
for F in (F1, 0.01, 0.03):
    show(f"Coupled barrier at F = {F}", barrier(F, w0, wide_grid)[0],
         "hartree", 4)
show("Radius R* where the well is lost", R_star, "bohr")
show("Critical field Fc, no coupling", Fc, "a.u.", 4)
show("Fc by bisection, no coupling", field_without_minimum(0.0), "a.u.", 4)
show("Barrier at 0.998 Fc, search", fold_numeric, "hartree", 4)
show("Barrier at 0.998 Fc, 3/2 law", fold_formula, "hartree", 4)
show("First-order change of Fc by coupling", Fc_change, "a.u.", 3)
show("Critical field with coupling", Fc_coupled, "a.u.", 4)
show("Critical field with coupling", Fc_coupled * field_SI, "V/m", 3)
show("Tunnel exponent, free F- at Fc", free_exponent, "", 3)
show("Tunnel exponent, F- beside Li+ at Fc", pair_exponent, "", 3)
show("Tunnel barrier width beside Li+", pair_width, "bohr", 3)
print("tests ok")
```

Running it gives:

```
Ionization energy of Li, CCSD: 0.19748 hartree
Electron affinity of F, CCSD: 0.11407 hartree
Delta: 0.083411 hartree
RHF bond length Re: 2.9492 bohr
RHF force constant k: 0.16855 hartree/bohr^2
RHF dipole at Re: 2.54 e bohr
RHF dipole derivative at Re: 0.9376 e
RHF finite-field dRe/dF: 5.565 a.u.
Ionic model 1/k: 5.933 a.u.
rho: 0.46639 bohr
B: 29.893 hartree
Model energy at Re relative to ions: -0.2855 hartree
RHF energy at Re relative to ions: -0.2952 hartree
RHF energy at 8 bohr relative to ions: -0.1265 hartree
Coupling prefactor w: 0.1 hartree
Coupling range lambda: 4 bohr
Example field F1: 0.0005 a.u.
F1 in SI: 2.57e+08 V/m
Bond shift, first order: 0.002967 bohr
Bond shift, second order: 0.002978 bohr
Bond shift, ionic curve, numerical: 0.002978 bohr
Coupled bond length, zero field: 2.946 bohr
Coupled ionic weight there: 0.9683 
Coupled bond shift at +F1: 0.002747 bohr
Coupled bond shift at +F1: 0.145 pm
Coupled bond shift at -F1: -0.002723 bohr
Crossing radius, zero field: 11.989 bohr
Crossing radius at +F1: 13.002 bohr
Crossing radius at -F1: 11.233 bohr
Crossing shift at +F1: 1.013 bohr
Crossing shift at +F1: 53.6 pm
Crossing shift at -F1: -0.7563 bohr
First-order crossing shift F1/Delta^3: 0.8616 bohr
Outer crossing at +F1: 153.82 bohr
Gap at crossing, zero field: 0.009985 hartree
Gap at crossing, +F1: 0.00775 hartree
Gap at crossing, -F1: 0.01206 hartree
Merging field Delta^2/4: 0.001739 a.u.
Merging radius 2/Delta: 23.98 bohr
Coupled barrier at F = 0.0005: 0.2121 hartree
Coupled barrier at F = 0.01: 0.1224 hartree
Coupled barrier at F = 0.03: 0.03495 hartree
Radius R* where the well is lost: 3.8641 bohr
Critical field Fc, no coupling: 0.05081 a.u.
Fc by bisection, no coupling: 0.05081 a.u.
Barrier at 0.998 Fc, search: 8.876e-06 hartree
Barrier at 0.998 Fc, 3/2 law: 8.87e-06 hartree
First-order change of Fc by coupling: 0.00178 a.u.
Critical field with coupling: 0.05254 a.u.
Critical field with coupling: 2.7e+10 V/m
Tunnel exponent, free F- at Fc: 1.43 
Tunnel exponent, F- beside Li+ at Fc: 3.88 
Tunnel barrier width beside Li+: 5.16 bohr
tests ok
```
